\section*{Intercombination Rate of Helium-Like Ions: From Z^10 to Z^4}

\section{The form of the answer from scaling}

In a helium-like ion of nuclear charge $Z$, lengths scale as $a/Z$, where $a=\hbar^2/me^2$. Four scalings follow for the configuration $1s2p$.

\begin{itemize}
\item Transition energies to $1s^2$ scale as $Z^2e^2/a$.
\item The electron repulsion, and with it the singlet-triplet splitting, scales as $e^2/(a/Z)\propto Z$.
\item The spin-orbit energy scales as $(Ze^2\hbar^2/m^2c^2)\langle r^{-3}\rangle\propto\alpha^2Z^4$, with $\alpha=e^2/\hbar c$.
\item An allowed electric-dipole (E1) rate scales as $\omega^3|\mathbf D|^2\propto (Z^2)^3(Z^{-1})^2=Z^4$.
\end{itemize}

The E1 operator does not act on spin, so in the nonrelativistic dipole approximation a pure triplet cannot decay by E1 to the singlet ground state $1s^2\,{}^1S_0$. The level $2\,^3P_1$ decays there through its admixture of $2\,^1P_1$, the other $1s2p$ level with $J=1$. For weak coupling the admixed amplitude is spin-orbit energy over splitting, $\alpha^2Z^4/Z=\alpha^2Z^3$. The rate is the allowed rate times the square of this amplitude:
\begin{equation}
A\sim Z^4(\alpha^2Z^3)^2\propto Z^{10}.
\end{equation}
A probability cannot grow without limit. Once $\alpha^2Z^3\sim1$ the singlet weight saturates and $A\propto Z^4$ remains. This puts the crossover near $Z\sim\alpha^{-2/3}\approx27$. The numerical factors decide whether that estimate can be trusted.

\section{Model and exchange splitting}

The nucleus is a point of infinite mass, and the orbitals are hydrogenic. Each ingredient is kept to its leading power of $Z$. Gaussian units are used; within integrals, lengths are in $a$ and energies in $E_h=e^2/a$. The rate $A$ is the partial rate to $1s^2$; decay to $2\,^3S_1$ is a separate channel.

Let $|1s\sigma,2p_m\tau|$ be a Slater determinant with spins $\sigma,\tau$. The direct repulsion is the same for all twelve determinants, because the $1s$ cloud is spherical. The exchange term is $-K$ times the interchange of $\sigma$ and $\tau$. That interchange is $+1$ on triplets and $-1$ on singlets, so the energies are $-K$ and $+K$ about a common value.

For later use, let the $1s$ orbital have charge $Z$ and the $2p$ orbital charge $Z_p$:
\begin{equation}
R_{1s}=2Z^{3/2}e^{-Zr},\qquad R_{2p}=\frac{Z_p^{5/2}}{2\sqrt6}\,r\,e^{-Z_pr/2}.
\end{equation}
Then $r^2R_{1s}R_{2p}=Cr^3e^{-br}$ with $C^2=Z^3Z_p^5/6$ and $b=Z+Z_p/2$. The product $1s\,2p_m$ has angular momentum one, so only the dipole term of $1/r_{12}$ contributes. Its angular factor is $(4\pi/3)|Y_{00}|^2=1/3$. The two orderings of the radii contribute equally, hence
\begin{align}
K&=\frac{2C^2}{3}\int_0^\infty ds\,s^4e^{-bs}\int_s^\infty dr\,r\,e^{-br}
=\frac{2C^2}{3}\int_0^\infty ds\,s^4e^{-2bs}\left(\frac sb+\frac1{b^2}\right)\nonumber\\
&=\frac{2C^2}{3b^7}\left(\frac{5!}{2^6}+\frac{4!}{2^5}\right)
=\frac{7C^2}{4b^7}=\frac{7}{24}\frac{Z^3Z_p^5}{(Z+Z_p/2)^7}.
\label{K}
\end{align}
At leading order $Z_p=Z$ and $b=3Z/2$, which gives $K=(112/6561)Z\,E_h$. The splitting is $2K=0.929\,Z$ eV.

\section{Spin-orbit coupling and the singlet weight}

The one-electron Pauli term in the potential $-Ze^2/r$ is $Ze^2\hbar^2/(2m^2c^2r^3)\,\mathbf l\cdot\mathbf s$, with $\mathbf l,\mathbf s$ in units of $\hbar$. It vanishes for the $1s$ electron. For the $2p$ electron,
\begin{equation}
\langle r^{-3}\rangle=\frac{Z^5}{24}\int_0^\infty r\,e^{-Zr}dr=\frac{Z^3}{24}.
\end{equation}
Since $e^2\hbar^2/(m^2c^2a^3)=\alpha^2E_h$, the coupling is $\zeta\,\mathbf l_2\cdot\mathbf s_2$ with
\begin{equation}
\zeta=\frac{\alpha^2Z^4}{48}E_h .
\end{equation}
The one-body mass-velocity and Darwin terms do not involve spin. They shift all $1s2p$ levels equally at this order and drop out of the mixing.

In $^1P_1$ the expectation value of $\mathbf l_2\cdot\mathbf s_2$ is zero, because a spin singlet has no preferred spin direction. Within the triplet $\mathbf s_2$ acts as $\mathbf S/2$, so in $^3P_1$ the value is
\begin{equation}
\tfrac12\langle\mathbf L\cdot\mathbf S\rangle=\tfrac14(2-2-2)=-\tfrac12 .
\end{equation}
The off-diagonal element $v$ of $\mathbf l_2\cdot\mathbf s_2$ follows from its eigenvalues, which are $\frac12$ for $j=\frac32$ and $-1$ for $j=\frac12$. Coupling either $j$ to the $1s$ spin gives $J=1$ once, so the $J=1$ block has determinant $-\frac12$. In the LS basis the determinant is $0\cdot(-\frac12)-v^2$, hence $v^2=\frac12$. With a suitable phase, the block in the order $(^3P_1,{}^1P_1)$ is
\begin{equation}
H=\begin{pmatrix}-K-\zeta/2&\zeta/\sqrt2\\ \zeta/\sqrt2&K\end{pmatrix}.
\end{equation}

The level called $2\,^3P_1$ is the lower eigenstate at every $Z$. Let $\Delta=2K+\zeta/2$ be the diagonal difference. Apart from its mean, $H$ is a spin-$\frac12$ problem in a field with components $\Delta$ and $\sqrt2\,\zeta$. In the lower state, triplet weight minus singlet weight is therefore $\Delta/\sqrt{\Delta^2+2\zeta^2}$. The two weights add to one, so the singlet weight is
\begin{equation}
s=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+2\zeta^2}}\right).
\end{equation}
Now define
\begin{equation}
x=\frac{\zeta}{2K}=\frac{\alpha^2Z^4}{48}\,\frac{6561}{224Z}=\frac{2187}{3584}\,\alpha^2Z^3,
\qquad t=\frac{x}{1+x/2},\qquad w=\sqrt{1+2t^2}.
\end{equation}
Since $\zeta/\Delta=t$, the weight becomes
\begin{equation}
s=\frac{w-1}{2w}.
\label{s}
\end{equation}
For $x\ll1$, $w\approx1+x^2$ and $s\approx x^2/2$. For $x\gg1$, $t\to2$, $w\to3$ and $s\to1/3$. The second limit is jj coupling: the lower level is $(1s\,2p_{1/2})_1$, which is one third singlet.

\section{The rate and its two limits}

The rate from one magnetic substate is $A=4\omega^3|\mathbf D|^2/(3\hbar c^3)$. Take $M=0$ of the singlet, $(|1s{\uparrow}\,2p_0{\downarrow}|-|1s{\downarrow}\,2p_0{\uparrow}|)/\sqrt2$. The dipole elements of the two determinants with $|1s{\uparrow}\,1s{\downarrow}|$ have opposite signs, because the second needs one interchange of columns to line up the spins. The singlet elements therefore add to $|D|=\sqrt2\,e\,z_{12}$, while the triplet combination cancels. The orbital element is
\begin{equation}
z_{12}=\frac{1}{\sqrt3}\int_0^\infty Cr^4e^{-br}dr=\frac{24\,C}{\sqrt3\,b^5},
\label{z}
\end{equation}
which for $Z_p=Z$ gives $z_{12}^2=2^{15}/(3^{10}Z^2)$.

The transition energy is $\hbar\omega=\frac38Z^2E_h$. Using $E_ha/\hbar c=\alpha$ and $E_h=\alpha^2mc^2$, the rate of a pure singlet is
\begin{equation}
A_0=\frac43\,\alpha^3\left(\frac38\right)^3Z^6\cdot\frac{2\cdot2^{15}}{3^{10}Z^2}\,\frac{E_h}{\hbar}
=2\left(\frac23\right)^8\alpha^5\,\frac{mc^2}{\hbar}\,Z^4 .
\end{equation}
The singlet amplitude alone radiates to $1s^2$, so $A=A_0s$. For $x\ll1$ the factor is $(2/3)^8x^2$, and $(2/3)^4\cdot2187/3584=27/224$. The limits are
\begin{align}
A&\to\left(\frac{27}{224}\right)^2\alpha^9\frac{mc^2}{\hbar}Z^{10}=0.662\,Z^{10}\ \mathrm{s^{-1}} &&(x\ll1),\label{low}\\
A&\to\left(\frac23\right)^9\alpha^5\frac{mc^2}{\hbar}Z^4=4.18\times10^8\,Z^4\ \mathrm{s^{-1}} &&(x\gg1).\label{high}
\end{align}

\section{Where the crossover lies}

The two laws cross where $x^2/2=1/3$, that is $x=\sqrt{2/3}$:
\begin{equation}
Z_c=\left[\sqrt{\frac23}\,\frac{3584}{2187\,\alpha^2}\right]^{1/3}\approx29.3 .
\end{equation}
The scaling estimate of 27 was close because the bracket differs from $\alpha^{-2}$ by a factor of about 1.34, whose cube root is 1.10.

A second definition uses the local exponent. Because $x\propto Z^3$, it is $4+3\,d\ln s/d\ln x$. From (\ref{s}), $d\ln s/dw=1/[w(w-1)]$. From $w^2=1+2t^2$, $dw/d\ln t=2t^2/w=(w^2-1)/w$. Finally $d\ln t/d\ln x=1/(1+x/2)$. The product gives
\begin{equation}
\frac{d\ln A}{d\ln Z}=4+\frac{3(w+1)}{w^2(1+x/2)} .
\label{n}
\end{equation}
It falls from 10 to 4 and equals the midpoint 7 at $Z\approx28.9$, so the two definitions agree closely.

At $Z_c$ itself the arithmetic is $x=0.816$, $t=0.816/1.408=0.580$, $w=\sqrt{1.672}=1.293$ and $s=0.293/2.586=0.113$. This is 0.34 of the jj weight, so the true curve passes well below the corner formed by the two laws.

The approach to $Z^4$ is slow. For large $x$, $t\approx2-4/x$. Then $\delta w=2t\,\delta t/w\approx-16/(3x)$, and $\delta s=\delta w/(2w^2)\approx-8/(27x)$. Relative to $1/3$ the deficit is $8/(9x)$. Nine tenths of the jj weight is reached at $Z\approx64$.

\begin{center}
\begin{tabular}{rcccc}
$Z$ & $x$ & $s$ & exponent & $A$ (s$^{-1}$)\\
10 & 0.0325 & $5.10\times10^{-4}$ & 9.90 & $6.40\times10^{9}$\\
20 & 0.260 & 0.0245 & 8.93 & $4.92\times10^{12}$\\
30 & 0.877 & 0.121 & 6.77 & $1.23\times10^{14}$\\
50 & 4.06 & 0.267 & 4.68 & $2.09\times10^{15}$\\
80 & 16.6 & 0.316 & 4.16 & $1.62\times10^{16}$
\end{tabular}
\end{center}

At $Z=10$, (\ref{low}) gives $6.62\times10^9$ s$^{-1}$, about 3\% above the tabulated value. The difference is the factor $(1+x/2)^{-2}\approx1-x$ in $t^2$. The accompanying program checks the weight, the rates and the exponents against diagonalization in the twelve determinants.

\section{Comparison with what was left out}

\subsection{Corrections of relative order 1/Z}

The $Z^{10}$ law needs $x\ll1$ and also $1/Z\ll1$. Consider first the admixture of $1s3p\,^1P_1$. Its spin-orbit element also scales as $Z^4$, but its energy denominator is $\frac5{72}Z^2E_h$ instead of $2K\propto Z$. Its contribution to the decay amplitude, relative to that of $1s2p\,^1P_1$, is thus proportional to $1/Z$. With both amplitudes taken in weak coupling (the $1s2p$ one as $x/\sqrt2$), the computed ratio is 0.010 at $Z=10$ and 0.005 at $Z=20$. Higher $1snp$ singlets and the continuum scale in the same way and are not computed here.

Spin-dependent corrections to the dipole operator have relative size $\hbar p/(m^2c^2r)\sim(\alpha Z)^2$. Compared with $x\sim\alpha^2Z^3$ this is again of order $1/Z$.

Screening and the coupling of the $2p$ orbit to the $1s$ spin enter at the same order. To gauge them, place the $1s$ electron at the nucleus as seen by the $2p$ electron, so that $Z_p=Z-1$. The coupling of the $2p$ electron to its own spin becomes $\beta(Z-1)\,\mathbf l_2\cdot\mathbf s_2$, with
\begin{equation}
\beta=\frac{e^2\hbar^2}{2m^2c^2}\langle r^{-3}\rangle=\frac{\alpha^2(Z-1)^3}{48}E_h .
\end{equation}
The orbiting charge $-e$ at $\mathbf r$ also produces at the nucleus the field
\begin{equation}
\mathbf B=\frac{-e}{c}\,\frac{\mathbf v\times(-\mathbf r)}{r^3}=-\frac{e\hbar\,\mathbf l_2}{mc\,r^3}.
\end{equation}
The $1s$ moment is $\boldsymbol\mu_1=-(e\hbar/mc)\mathbf s_1$, so $-\boldsymbol\mu_1\cdot\mathbf B=-e^2\hbar^2\,\mathbf l_2\cdot\mathbf s_1/(m^2c^2r^3)$. Together,
\begin{equation}
H'=\beta\,\mathbf l_2\cdot[(Z-1)\mathbf s_2-2\mathbf s_1].
\end{equation}
Total spin does not connect singlet and triplet, so $\mathbf s_1$ acts as $-\mathbf s_2$ between them, and the off-diagonal factor is $Z+1$. Within the triplet both spins act as $\mathbf S/2$, and the factor is $Z-3$. In the $2\times2$ block $\zeta/\sqrt2$ becomes $\beta(Z+1)/\sqrt2$ and $\zeta/2$ becomes $\beta(Z-3)/2$, with $K$ from (\ref{K}) at $Z_p=Z-1$.

For the ground state take two $1s$ orbitals of charge $q$. The potential of one such cloud at $q=1$ is $1/r-e^{-2r}(1+1/r)$. Its average over the other cloud is $4(\frac14-\frac1{32}-\frac1{16})=\frac58$, so the repulsion is $\frac58q$. The energy $q^2-2Zq+\frac58q$ is lowest at $q=Z-\frac5{16}$, where it is $-q^2$. The transition energy is then $q^2-\frac12Z^2-\frac18(Z-1)^2$. The dipole element is (\ref{z}) with $1s$ charge $q$ and $2p$ charge $Z-1$, times the overlap $[2\sqrt{Zq}/(Z+q)]^3$ of the remaining $1s$ orbitals.

Requiring the off-diagonal coupling ratio $\beta(Z+1)/2K$ to equal $\sqrt{2/3}$ moves the crossover from 29.3 to 29.1. The rates react more strongly:

\begin{center}
\begin{tabular}{rccc}
$Z$ & screened $A$ (s$^{-1}$) & ratio to leading order & exponent\\
2 & $9.2\times10^{1}$ & 0.14 & 13.4\\
6 & $2.6\times10^{7}$ & 0.64 & 10.5\\
10 & $5.0\times10^{9}$ & 0.79 & 10.2\\
30 & $1.2\times10^{14}$ & 0.95 & 6.8
\end{tabular}
\end{center}

Helium lies outside the $Z^{10}$ regime: the leading-order rate there is 678 s$^{-1}$, seven times the screened one, and the screened exponent is far from 10. Near $Z=10$ the corrections in $1/Z$ raise the exponent while saturation lowers it, so an exponent close to 10 there owes something to cancellation.

The screened numbers are themselves estimates. At equal orbital charges, with $\rho=Zr$, the fraction of the $1s$ charge inside radius $r$ is $1-e^{-2\rho}(1+2\rho+2\rho^2)$. Its average with the $r^{-3}$ weight of the spin-orbit integral, $\rho e^{-\rho}d\rho$, is $1-(\frac19+\frac4{27}+\frac4{27})=\frac{16}{27}\approx0.59$. The model sets this fraction to one. It also omits the magnetic spin-spin interaction of the two electrons, which is of order $\beta$: being symmetric in the two spins it does not connect singlet and triplet, but it shifts the $^3P_1$ diagonal element at the same relative order $1/Z$.

\subsection{Corrections of relative order $(\alpha Z)^2$}

In the one-electron Dirac spectrum the $2p$ splitting exceeds $\frac32\zeta$ by 3\% at $Z=30$, 9\% at $Z=50$ and 28\% at $Z=80$. If this were the sole change, $x\propto Z^3$ would lower the crossover by about 1\%. Orbitals, transition energies and the dipole operator change at the same relative order. The crossover near $Z\approx29$ is therefore little affected by the corrections estimated here. The $Z^4$ law is less secure: where the singlet weight has nearly saturated, relativistic corrections are no longer small, and (\ref{high}) is the limit of the leading-order model, not a precise rate for heavy ions.

\section*{Output of the numerical check}
Computed output:
\begin{verbatim}
fine-structure constant alpha = 0.007297353
m c^2/hbar = 7.763441e+20 1/s
K/Z = 0.017071 hartree
2K/Z = 0.92903 eV
zeta/Z^4 = 1.109403e-06 hartree
zeta/Z^4 = 3.018840e-05 eV
x/Z^3 = 3.249462e-05
pure singlet rate / Z^4 = 1.25366e+09 1/s
low-Z law: A/Z^10 = 6.61872e-01 1/s
jj law: A/Z^4 = 4.17888e+08 1/s
crossing of the two laws: Z_c = 29.290
x at Z_c = 0.81650
singlet weight at Z_c = 0.11336
local exponent at Z_c = 6.9212
rate at Z_c / crossing value = 0.3401
local exponent equals 7 at Z = 28.916
singlet weight reaches 0.3 at Z = 64.03
local exponent there = 4.3190
screened crossover (same coupling ratio): Z = 29.065
Leading-order model: Z, x, singlet weight, exponent, A in 1/s
    2 2.5996e-04 3.3780e-08 9.999 6.7758e+02
    6 7.0188e-03 2.4458e-05 9.979 3.9738e+07
   10 3.2495e-02 5.1042e-04 9.895 6.3990e+09
   20 2.5996e-01 2.4531e-02 8.925 4.9207e+12
   30 8.7735e-01 1.2136e-01 6.775 1.2324e+14
   50 4.0618e+00 2.6667e-01 4.677 2.0895e+15
   80 1.6637e+01 3.1589e-01 4.162 1.6221e+16
Screened model: Z, exponent, A in 1/s, A / leading-order A
    2 13.362 9.1887e+01 0.136
    6 10.517 2.5558e+07 0.643
   10 10.190 5.0486e+09 0.789
   20 9.075 4.5127e+12 0.917
   30 6.822 1.1756e+14 0.954
   50 4.702 2.0222e+15 0.968
   80 4.183 1.5870e+16 0.978
1s3p singlet, relative amplitude at Z=10: 0.01008
1s3p singlet, relative amplitude at Z=20: 0.00504
1s charge inside 2p, r^-3 weighted = 0.5926
Dirac 2p splitting/(3 zeta/2) at Z=10: 1.0033
Dirac 2p splitting/(3 zeta/2) at Z=30: 1.0309
Dirac 2p splitting/(3 zeta/2) at Z=50: 1.0913
Dirac 2p splitting/(3 zeta/2) at Z=80: 1.2770
success
\end{verbatim}
